# Hidden couplings in Hartwigsen-Goedecker-Hutter pseudopotentials and their effect on silicon levels: verification in Python

```python
"""
Result under test: in the Hartwigsen-Goedecker-Hutter (HGH) pseudopotential
  V_l = sum_ij |p_i> h_ij <p_j|,   h_ik = c_ik h_kk / 2  for i < k,
where q_k = p_k + sum_{i<k} c_ik p_i is orthogonal to all lower projectors.
For l = 0 this gives h_12 = -(1/2) sqrt(3/5) h_22.  Leaving h_12 out shifts
the levels of the silicon atom and of bulk silicon.  The rule is a convention:
other tables of this form use V_l = sum_k d_k |q_k><q_k| (the full rule).
Symbols: l angular momentum, s projector radius, p_i normalised Gaussian
projectors, h coupling matrix (hartree).  Internal units: hartree and bohr.
"""
import itertools
import numpy as np
from math import comb
from scipy.constants import physical_constants, fine_structure
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, solve_triangular
from scipy.special import gamma, erf, spherical_jn
from pyscf.dft import libxc
from pyscf.pbc import gto as pbcgto

EV = physical_constants['Hartree energy in eV'][0]
BOHR_NM = physical_constants['Bohr radius'][0] * 1e9


def projector(l, i, s, r):
    power = l + 2 * i - 0.5
    return (np.sqrt(2) * r**(l + 2 * i - 2) * np.exp(-r**2 / (2 * s**2))
            / (s**power * np.sqrt(gamma(power))))


def laguerre_coefficient(l, i, k):
    return ((-1)**(k - i) * comb(k - 1, i - 1)
            * gamma(l + k + 0.5) / gamma(l + i + 0.5)
            * np.sqrt(gamma(l + 2 * i - 0.5) / gamma(l + 2 * k - 0.5)))


# ---------- coupling relations: quadrature and linear solve ----------
radicals = {
    0: (-np.sqrt(3/5)/2, np.sqrt(5/21)/2, -np.sqrt(100/63)/2),
    1: (-np.sqrt(5/7)/2, np.sqrt(35/11)/6, -14/np.sqrt(11)/6),
    2: (-np.sqrt(7/9)/2, np.sqrt(63/143)/2, -18/np.sqrt(143)/2)}
print("Ratios from orthogonalisation: h12/h22, h13/h33, h23/h33")
for l in range(3):
    S = np.array([[quad(lambda r: r*r*projector(l, i, 1.0, r)
                        * projector(l, k, 1.0, r), 0, 14, epsabs=1e-12)[0]
                   for k in (1, 2, 3)] for i in (1, 2, 3)])
    assert np.allclose(np.diag(S), 1, atol=1e-9)
    for i in range(1, 4):
        for k in range(1, 4):
            closed = gamma(l+i+k-0.5) / np.sqrt(gamma(l+2*i-0.5)
                                                * gamma(l+2*k-0.5))
            assert abs(S[i-1, k-1] - closed) < 1e-9
    c2 = np.linalg.solve(S[:1, :1], -S[:1, 1])
    c3 = np.linalg.solve(S[:2, :2], -S[:2, 2])
    solved = np.array([c2[0], c3[0], c3[1]]) / 2
    formula = np.array([laguerre_coefficient(l, 1, 2),
                        laguerre_coefficient(l, 1, 3),
                        laguerre_coefficient(l, 2, 3)]) / 2
    assert np.allclose(solved, formula, atol=1e-7)
    assert np.allclose(solved, radicals[l], atol=1e-7)
    print(f"  l={l}: {solved[0]:.6f} {solved[1]:.6f} {solved[2]:.6f}")
    if l == 0:
        print(f"  overlap <p1|p2> for l=0: {S[0, 1]:.6f}")


# ---------- tables distributed with pyscf ----------
def load_table(name, symbols):
    cell = pbcgto.Cell()
    cell.atom = [[x, (4.0 * n, 0.0, 0.0)] for n, x in enumerate(symbols)]
    cell.a = np.eye(3) * 30.0
    cell.basis = {x: [[0, [1.0, 1.0]]] for x in symbols}
    cell.pseudo = name
    cell.verbose = 0
    cell.build(False, False)
    return cell._pseudo


def full_matrix(h):
    h = np.array(h, dtype=float)
    return np.triu(h) + np.triu(h, 1).T


def rule_deviations(l, h):
    """Largest departure from the half rule, and from the full rule
    (off-diagonal rest of the operator in the q_k basis)."""
    n = len(h)
    C = np.eye(n)
    half = 0.0
    for i, k in itertools.combinations(range(1, n + 1), 2):
        C[i-1, k-1] = laguerre_coefficient(l, i, k)
        half = max(half, abs(h[i-1, k-1] - C[i-1, k-1] * h[k-1, k-1] / 2))
    inverse = np.linalg.inv(C)
    d = inverse @ h @ inverse.T
    return half, np.max(np.abs(d - np.diag(np.diag(d))))


# The second Al atom only makes the number of electrons even.
lda_table = load_table('gth-pade', ['Al', 'Si', 'P', 'S', 'Ga', 'Al'])
print("Distributed LDA tables, departure from half rule (Ha):")
for symbol in ('Al', 'Si', 'P', 'S'):
    tested = [rule_deviations(l, full_matrix(ch[2]))[0]
              for l, ch in enumerate(lda_table[symbol][5:]) if ch[1] > 1]
    assert len(tested) > 0 and max(tested) < 1e-5
    print(f"  {symbol}: {max(tested):.1e}")
for l, channel in enumerate(lda_table['Ga'][5:]):
    if channel[1] > 1:
        h = full_matrix(channel[2])
        half, full = rule_deviations(l, h)
        assert full < 1e-5 and half > 0.01
        print(f"  Ga l={l}: half rule {half:.1e}, full rule {full:.1e}")
        print("    listed h, upper part: "
              + " ".join(f"{x:.5f}" for x in h[np.triu_indices(len(h))]))

si = lda_table['Si']
Z_ION = int(sum(si[0]))
r_loc, n_loc, c_loc = si[1], si[2], si[3]
assert Z_ION == 4 and n_loc == 1
s0, h0 = si[5][0], full_matrix(si[5][2])
s1, h1 = si[6][0], full_matrix(si[6][2])
assert h0.shape == (2, 2) and h1.shape == (1, 1)
h0_none = np.diag(np.diag(h0))
h0_double = 2 * h0 - h0_none
print(f"Si LDA: r_loc={r_loc:.6f} bohr, C1={c_loc[0]:.6f} Ha")
print(f"Si LDA: r_s={s0:.6f} bohr, r_p={s1:.6f} bohr")
print(f"Si LDA s: h11={h0[0,0]:.6f}, h22={h0[1,1]:.6f} Ha")
print(f"Si LDA s: h12={h0[0,1]:.6f} Ha; p: h11={h1[0,0]:.6f} Ha")
pbe_h = full_matrix(load_table('gth-pbe', ['Si'])['Si'][5][2])
ratio_lda = h0[0, 1] / h0[1, 1]
ratio_pbe = pbe_h[0, 1] / pbe_h[1, 1]
assert abs(ratio_pbe - ratio_lda) > 0.1
assert rule_deviations(0, pbe_h)[1] < 1e-5
print(f"Si h12/h22: LDA table {ratio_lda:.6f}, PBE table {ratio_pbe:.6f}")


def lda_potential(density):
    result = libxc.eval_xc('LDA_X,LDA_C_PW', density, spin=0, deriv=1)
    return np.asarray(result[1][0]).ravel()


# ---------- spherical atom in a radial Gaussian basis ----------
t = np.linspace(np.log(1e-7), np.log(60.0), 1600)
r = np.exp(t)
weight = r**3 * (t[1] - t[0])              # integrates f(r) r^2 dr
exponents = 0.015 * 2.0**np.arange(25)


def solve_atom(charge, v_ion, shells, nonlocal_part):
    basis, fixed = {}, {}
    for l in shells:
        a = exponents[:, None]
        g = np.exp(-a * r**2)
        f = r**l * g
        df = ((1.0 if l == 1 else 0.0) - 2 * a * r**(l + 1)) * g
        norm = 1 / np.sqrt((f**2) @ weight)
        f, df = f * norm[:, None], df * norm[:, None]
        lower = np.linalg.cholesky((f * weight) @ f.T)
        f = solve_triangular(lower, f, lower=True)      # orthonormal basis
        df = solve_triangular(lower, df, lower=True)
        basis[l] = f
        fixed[l] = 0.5 * ((df * weight) @ df.T
                          + l*(l+1) * (f * weight / r**2) @ f.T)
        fixed[l] += (f * weight * v_ion) @ f.T
        if l in nonlocal_part:
            p, h = nonlocal_part[l]
            b = (f * weight) @ p.T
            fixed[l] += b @ h @ b.T
    v = (charge - 1) * (1 - np.exp(-2 * r)) / r
    for _ in range(250):
        levels, orbitals = {}, {}
        radial = np.zeros_like(r)
        for l, occupations in shells.items():
            f = basis[l]
            e, c = eigh(fixed[l] + (f * weight * v) @ f.T)
            n = len(occupations)
            levels[l], orbitals[l] = e[:n], c[:, :n].T @ f
            radial += np.array(occupations) @ orbitals[l]**2
        shell_density = radial * r**2
        inner = CubicSpline(t, shell_density * r).antiderivative()(t)
        outer = CubicSpline(t, shell_density).antiderivative()(t)
        v_new = (inner / r + outer[-1] - outer
                 + lda_potential(radial / (4 * np.pi)))
        error = np.max(np.abs(r * (v_new - v)))
        if error < 1e-7:
            break
        v = v + 0.35 * (v_new - v)
    assert error < 1e-7
    return levels, orbitals, v


ae_levels, ae_orbitals, ae_v = solve_atom(
    14, -14 / r, {0: [2, 2, 2], 1: [6, 2]}, {})
ae = np.array([ae_levels[0][2], ae_levels[1][1]]) * EV
v_ion = (-Z_ION / r * erf(r / (np.sqrt(2) * r_loc))
         + c_loc[0] * np.exp(-r**2 / (2 * r_loc**2)))
p_s = np.array([projector(0, i, s0, r) for i in (1, 2)])
p_p = np.array([projector(1, 1, s1, r)])
atom = {}
for name, h in (('correct', h0), ('none', h0_none), ('double', h0_double)):
    e, _, _ = solve_atom(Z_ION, v_ion, {0: [2], 1: [2]},
                         {0: (p_s, h), 1: (p_p, h1)})
    atom[name] = np.array([e[0][0], e[1][0]]) * EV
print(f"Atom all-electron: 3s {ae[0]:.3f}, 3p {ae[1]:.3f} eV")
for name in atom:
    print(f"Atom h12 {name}: 3s {atom[name][0]:.3f}, "
          f"3p {atom[name][1]:.3f} eV")
good_error = np.max(np.abs(atom['correct'] - ae))
assert good_error < 0.14
for name in ('none', 'double'):
    assert abs(atom[name][0] - ae[0]) > 5 * good_error
print(f"Largest atom error, correct h12: {good_error:.3f} eV")
print(f"Atom 3s shift on omission: "
      f"{atom['none'][0] - atom['correct'][0]:.3f} eV")
R3s, R3p = ae_orbitals[0][2], ae_orbitals[1][1]
kinetic = ae_levels[0][2] - (ae_v - 14 / r)
relativistic = fine_structure**2 * (
    -0.5 * np.sum(weight * kinetic**2 * R3s**2) + 14 * R3s[0]**2 / 8)
slope = 14 / r**2 + np.gradient(ae_v, r)
spin_orbit = 0.75 * fine_structure**2 * np.sum(weight * slope / r * R3p**2)
print(f"Neglected in reference: direct relativistic 3s shift "
      f"{relativistic*EV:.3f} eV")
print(f"Neglected: atomic 3p spin-orbit splitting {spin_orbit*EV:.3f} eV")


# ---------- bulk silicon in plane waves ----------
def transforms(q):
    """Integrals of r^2 j_l(qr) p_i(r); the l=1 one is divided by q."""
    root = np.sqrt(np.pi / 2)
    y0, y1 = (q * s0)**2, (q * s1)**2
    n1 = np.sqrt(2) / (s0**1.5 * np.sqrt(gamma(1.5)))
    n2 = np.sqrt(2) / (s0**3.5 * np.sqrt(gamma(3.5)))
    m1 = np.sqrt(2) / (s1**2.5 * np.sqrt(gamma(2.5)))
    return (n1 * root * s0**3 * np.exp(-y0/2),
            n2 * root * s0**5 * (3 - y0) * np.exp(-y0/2),
            m1 * root * s1**5 * np.exp(-y1/2))


for q in (0.4, 1.7, 4.0, 6.0):
    for value, (l, i, s) in zip(transforms(q),
                                ((0, 1, s0), (0, 2, s0), (1, 1, s1))):
        direct = quad(lambda x: x*x*spherical_jn(l, q*x)
                      * projector(l, i, s, x), 0, 7, epsabs=1e-11)[0]
        assert abs(direct - value * q**l) < 1e-8

A_NM = 0.543
a_lat = A_NM / BOHR_NM
volume = a_lat**3 / 4
B = 2*np.pi/a_lat * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)
atom_site = np.ones(3) * a_lat / 8         # the other atom sits at -atom_site
NG = 32                                    # multiple of 8: atoms on the grid
freq = np.rint(np.fft.fftfreq(NG) * NG).astype(int)
m_all = np.array(np.meshgrid(freq, freq, freq, indexing='ij')
                 ).reshape(3, -1).T
G_all = m_all @ B
G2 = np.sum(G_all**2, axis=1)
safe_G2 = np.where(G2 > 0, G2, 1.0)
structure = 2 * np.cos(G_all @ atom_site)
damp = np.exp(-G2 * r_loc**2 / 2)
v_local = structure / volume * damp * (
    -4*np.pi*Z_ION/safe_G2 + np.sqrt(8*np.pi**3) * r_loc**3 * c_loc[0])
v_local[G2 == 0] = 0.0


def flat_index(m):
    m = np.mod(m, NG)
    return (m[..., 0] * NG + m[..., 1]) * NG + m[..., 2]


rotations = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            R = np.zeros((3, 3))
            R[np.arange(3), np.array(order)] = signs
            rotations.append(flat_index(np.rint(
                m_all @ (B @ R.T @ np.linalg.inv(B))).astype(int)))
phase = np.exp(1j * (G_all @ atom_site))
stored = {}


def plane_waves(k, cutoff):
    """Basis data.  If k is unchanged by the mirror y <-> z, waves are
    paired into mirror-even and mirror-odd sums, which do not mix."""
    key = (tuple(k), cutoff)
    if key in stored:
        return stored[key]
    m = np.array(list(itertools.product(range(-9, 10), repeat=3)))
    K = m @ B + 2*np.pi/a_lat * np.array(k)
    keep = 0.5 * np.sum(K**2, axis=1) < cutoff
    m, K = m[keep], K[keep]
    q = np.sqrt(np.sum(K**2, axis=1))
    P1, P2, P3 = transforms(q)
    pre = 4 * np.pi * np.sqrt(2 / volume)
    s_part = pre / np.sqrt(4*np.pi) * np.array([P1, P2]).T
    p_part = pre * np.sqrt(3/(4*np.pi)) * P3[:, None] * K
    waves = [f(K @ atom_site)[:, None] for f in (np.cos, np.sin)]
    s_beta = [s_part * w for w in waves]
    p_beta = np.hstack([p_part * w for w in waves])
    partner = np.arange(len(m))
    if k[1] == k[2]:
        place = {tuple(x): n for n, x in enumerate(m)}
        partner = np.array([place[(x[0], x[2], x[1])] for x in m])
    first = np.where(partner >= np.arange(len(m)))[0]
    second = partner[first]
    pair = np.where(first != second)[0]
    scale = np.where(first != second, 1.0, np.sqrt(0.5))[:, None]

    def split(columns):
        plus = scale * (columns[first] + columns[second]) * np.sqrt(0.5)
        minus = (columns[first] - columns[second])[pair] * np.sqrt(0.5)
        return plus, minus

    fixed = []
    for block, members in zip(split(p_beta), (first, first[pair])):
        fixed.append(np.diag(0.5 * q[members]**2)
                     + h1[0, 0] * block @ block.T)
    direct = flat_index(m[first][:, None, :] - m[first][None, :, :])
    crossed = flat_index(m[first][:, None, :] - m[second][None, :, :])
    stored[key] = dict(index=flat_index(m), s_beta=s_beta, fixed=fixed,
                       s_split=[split(b) for b in s_beta], first=first,
                       second=second, pair=pair, scale=scale,
                       direct=direct, crossed=crossed)
    return stored[key]


def diagonalise(v, k, cutoff, h, bands):
    w = plane_waves(k, cutoff)
    A, C = v[w['direct']], v[w['crossed']]
    pair, first, second = w['pair'], w['first'], w['second']
    blocks = [w['scale'] * (A + C) * w['scale'].T]
    if len(pair):
        blocks.append((A - C)[np.ix_(pair, pair)])
    energies, vectors = [], []
    for parity, H in enumerate(blocks):
        H = H + w['fixed'][parity]
        for b in w['s_split']:
            H = H + b[parity] @ h @ b[parity].T
        e, u = eigh(H, subset_by_index=[0, bands - 1])
        c = np.zeros((len(w['index']), bands))
        if parity == 0:
            u = u * w['scale'] * np.sqrt(0.5)
            c[first] += u
            c[second] += u
        else:
            c[first[pair]] += u * np.sqrt(0.5)
            c[second[pair]] -= u * np.sqrt(0.5)
        energies.append(e)
        vectors.append(c)
    e, c = np.concatenate(energies), np.hstack(vectors)
    lowest = np.argsort(e)[:bands]
    return e[lowest], c[:, lowest], w['index'], w['s_beta']


def self_consistent(h, cutoff, kpoints, kweights, rho=None):
    limit = G2 <= 8 * cutoff + 1e-8
    if rho is None:
        rho = Z_ION * structure / volume * np.exp(-0.8 * G2)
    for _ in range(60):
        rho_r = (np.fft.ifftn(rho.reshape(NG, NG, NG)) * NG**3).real
        vxc = lda_potential(np.maximum(rho_r.ravel(), 1e-12))
        vxc = np.fft.fftn(vxc.reshape(NG, NG, NG)).real.ravel() / NG**3
        hartree = np.where(G2 > 0, 4*np.pi*rho/safe_G2, 0.0)
        v = v_local + hartree + vxc
        new_r = np.zeros((NG, NG, NG))
        for k, w in zip(kpoints, kweights):
            _, c, index, _ = diagonalise(v, k, cutoff, h, 4)
            for band in range(4):
                grid = np.zeros(NG**3)
                grid[index] = c[:, band]
                psi = np.fft.ifftn(grid.reshape(NG, NG, NG)) * NG**3
                new_r += 2 * w * np.abs(psi)**2 / volume
        new = np.fft.fftn(new_r).ravel() / NG**3 * phase
        new = sum(new[rot] for rot in rotations) / len(rotations)
        new = np.where(limit, (new / phase).real, 0.0)
        error = np.max(np.abs(new - rho)) * volume
        if error < 2e-6:
            break
        rho = rho + 0.55 * (new - rho)
    assert error < 2e-6
    return v, rho


GAMMA = (0., 0., 0.)


def gamma_levels(v, cutoff, h):
    e, c, _, beta = diagonalise(v, GAMMA, cutoff, h, 14)
    even = np.sum((beta[0].T @ c)**2, axis=0)
    odd = np.sum((beta[1].T @ c)**2, axis=0)
    triplet = [n for n in range(14) if even[n] + odd[n] < 1e-8]
    singlet = [n for n in range(4, 14) if odd[n] > 1e-5]
    assert triplet[:3] == [1, 2, 3] and len(triplet) >= 6
    return np.array([e[0], e[3], e[triplet[3]], e[singlet[0]]])


two_k = [(0.25, 0.25, 0.25), (0.75, 0.25, 0.25)]
two_w = [0.25, 0.75]
LOW, CUT, HIGH = 16.0, 20.0, 23.0

# The mirror splitting must reproduce the undivided matrix.
w9 = plane_waves(two_k[1], 9.0)
m9 = m_all[w9['index']]
K9 = m9 @ B + 2*np.pi/a_lat * np.array(two_k[1])
P1, P2, P3 = transforms(np.linalg.norm(K9, axis=1))
H9 = np.diag(0.5 * np.sum(K9**2, axis=1))
H9 = H9 + v_local[flat_index(m9[:, None, :] - m9[None, :, :])]
cosine = 2 * np.cos((K9[:, None, :] - K9[None, :, :]) @ atom_site)
radial_s = np.array([P1, P2]).T
H9 += 4*np.pi/volume * cosine * (radial_s @ h0 @ radial_s.T)
H9 += 12*np.pi/volume * cosine * h1[0, 0] * np.outer(P3, P3) * (K9 @ K9.T)
assert np.allclose(eigh(H9, eigvals_only=True, subset_by_index=[0, 7]),
                   diagonalise(v_local, two_k[1], 9.0, h0, 8)[0], atol=1e-9)

labels = ('valence bottom', 'Gamma p-like', 'Gamma s-like', 'X', 'L',
          'indirect gap')
bulk, potentials, low_width, high_width = {}, {}, {}, {}
for name, h in (('correct', h0), ('none', h0_none)):
    v, rho = self_consistent(h, LOW, two_k, two_w)
    g = gamma_levels(v, LOW, h)
    low_width[name] = (g[0] - g[1]) * EV
    v, rho = self_consistent(h, CUT, two_k, two_w, rho)
    potentials[name] = v
    g = gamma_levels(v, HIGH, h)
    high_width[name] = (g[0] - g[1]) * EV
    g = gamma_levels(v, CUT, h)
    X = diagonalise(v, (1., 0., 0.), CUT, h, 5)[0][4]
    L = diagonalise(v, (.5, .5, .5), CUT, h, 5)[0][4]
    edge = min(diagonalise(v, (x, 0., 0.), CUT, h, 5)[0][4]
               for x in (0.80, 0.85, 0.90))
    bulk[name] = (np.array([g[0], g[2], g[3], X, L, min(edge, X, L, g[2],
                                                       g[3])]) - g[1]) * EV
count = len(plane_waves(GAMMA, CUT)['index'])
print(f"Bulk Si: a={A_NM:.3f} nm, cutoff {CUT*EV:.1f} eV, "
      f"{count} waves at Gamma")
print("Bulk levels from valence top (eV): correct, omitted, shift")
for n, label in enumerate(labels):
    x, y = bulk['correct'][n], bulk['none'][n]
    print(f"  {label}: {x:.3f}, {y:.3f}, {y-x:+.3f}")
shift = bulk['none'][0] - bulk['correct'][0]
assert abs(shift) > 0.1

# At fixed potential only levels with an s projection may move.
v = potentials['correct']
fixed_shift = (gamma_levels(v, CUT, h0_none) - gamma_levels(v, CUT, h0)) * EV
assert abs(fixed_shift[1]) < 1e-6 and abs(fixed_shift[2]) < 1e-6
assert abs(fixed_shift[0]) > 0.1
print(f"Fixed potential, omission: valence bottom {fixed_shift[0]:+.3f} eV")
print(f"Fixed potential, omission: valence top {abs(fixed_shift[1]):.1e} eV")
print(f"Fixed potential, omission: Gamma s-like {fixed_shift[3]:+.3f} eV")

# First-order coupling energy against a finite difference in h12.
_, c, _, beta = diagonalise(v, GAMMA, CUT, h0, 1)
first_order = sum(2 * h0[0, 1] * (b[:, 0] @ c[:, 0]) * (b[:, 1] @ c[:, 0])
                  for b in beta)
step = 0.005
plus, minus = [diagonalise(v, GAMMA, CUT,
                           h0_none + (1 + x) * (h0 - h0_none), 1)[0][0]
               for x in (step, -step)]
difference = (plus - minus) / (2 * step)
assert abs(difference - first_order) < 1e-4 * abs(first_order) + 1e-7
print(f"Valence bottom, first-order h12 energy: {first_order*EV:.3f} eV")
print(f"Same from finite difference: {difference*EV:.3f} eV")

# Numerical error of the omission shift: cutoff and k-point set.
low_shift = low_width['none'] - low_width['correct']
high_shift = high_width['none'] - high_width['correct']
trial = {}
for name, kp, kw in (('two', two_k, two_w),
                     ('one', [(0.6223, 0.2953, 0.0)], [1.0])):
    width = []
    for h in (h0, h0_none):
        g = gamma_levels(self_consistent(h, 9.0, kp, kw)[0], 9.0, h)
        width.append((g[0] - g[1]) * EV)
    trial[name] = width[1] - width[0]
print("Valence-bottom shift on omission at other cutoffs:")
print(f"  {9*EV:.1f} eV: {trial['two']:+.3f} eV")
print(f"  {LOW*EV:.1f} eV: {low_shift:+.3f} eV")
print(f"  {HIGH*EV:.1f} eV, potentials kept: {high_shift:+.3f} eV")
print(f"  {9*EV:.1f} eV, one k point: {trial['one']:+.3f} eV")
assert abs(low_shift - shift) < 0.15 * abs(shift)
assert abs(high_shift - shift) < 0.10 * abs(shift)
assert abs(trial['one'] - trial['two']) < 0.25 * abs(shift)
print("done: every assertion held")
```

Printed output:

```
Ratios from orthogonalisation: h12/h22, h13/h33, h23/h33
  l=0: -0.387298 0.243975 -0.629941
  overlap <p1|p2> for l=0: 0.774597
  l=1: -0.422577 0.297294 -0.703526
  l=2: -0.440959 0.331873 -0.752618
Distributed LDA tables, departure from half rule (Ha):
  Al: 4.6e-10
  Si: 1.3e-10
  P: 2.1e-11
  S: 4.5e-09
  Ga l=0: half rule 2.4e+00, full rule 3.6e-09
    listed h, upper part: 12.45704 -7.08542 1.84713 12.15159 -4.76926 3.78548
  Ga l=1: half rule 1.6e-01, full rule 6.3e-09
    listed h, upper part: 1.57899 0.32869 -0.38891
Si LDA: r_loc=0.440000 bohr, C1=-7.336103 Ha
Si LDA: r_s=0.422738 bohr, r_p=0.484278 bohr
Si LDA s: h11=5.906928, h22=3.258196 Ha
Si LDA s: h12=-1.261894 Ha; p: h11=2.727013 Ha
Si h12/h22: LDA table -0.387298, PBE table -0.774597
Atom all-electron: 3s -10.833, 3p -4.172 eV
Atom h12 correct: 3s -10.877, 3p -4.163 eV
Atom h12 none: 3s -10.216, 3p -4.356 eV
Atom h12 double: 3s -20.301, 3p -3.007 eV
Largest atom error, correct h12: 0.043 eV
Atom 3s shift on omission: 0.660 eV
Neglected in reference: direct relativistic 3s shift -0.089 eV
Neglected: atomic 3p spin-orbit splitting 0.033 eV
Bulk Si: a=0.543 nm, cutoff 544.2 eV, 1139 waves at Gamma
Bulk levels from valence top (eV): correct, omitted, shift
  valence bottom: -11.973, -11.244, +0.728
  Gamma p-like: 2.541, 2.595, +0.054
  Gamma s-like: 3.135, 5.220, +2.085
  X: 0.612, 0.995, +0.383
  L: 1.412, 2.469, +1.057
  indirect gap: 0.476, 0.862, +0.386
Fixed potential, omission: valence bottom +0.702 eV
Fixed potential, omission: valence top 0.0e+00 eV
Fixed potential, omission: Gamma s-like +2.128 eV
Valence bottom, first-order h12 energy: -1.829 eV
Same from finite difference: -1.829 eV
Valence-bottom shift on omission at other cutoffs:
  244.9 eV: +0.951 eV
  435.4 eV: +0.754 eV
  625.9 eV, potentials kept: +0.721 eV
  244.9 eV, one k point: +0.951 eV
done: every assertion held
```
